Film thickness from the photoelectron intensity ratio of overlayer and substrate, part 2

The thickness d of a film is to be found from the intensities of two photoelectron lines, I_f from the film and I_s from the substrate beneath it. Intensity means the area of the no-loss peak, so an electron that loses energy on its way out counts as lost. Lengths are in Å and energies in eV. Depth z is measured from the surface, and the exit angle θ from the surface normal.

The basic model takes a flat, closed, uniform film, straight electron paths, one exit angle and the same X-ray flux at all depths. Both lines have the same attenuation length λ in the film, and L = λ cosθ is that length measured along the depth. The attenuation length in the substrate is λ_s. I_f∞ belongs to a very thick film and I_s∞ to a bare substrate. With R = I_f/I_s and R0 = I_f∞/I_s∞, the results are

I_f = I_f∞[1 − exp(−d/L)]. (3)

I_s = I_s∞ exp(−d/L). (4)

R/R0 = [1 − exp(−d/L)]/exp(−d/L) = exp(d/L) − 1. (6)

d = λ cosθ ln(1 + R/R0). (7)

If both lines come from the same core level of the same element, R0 can be estimated from the number densities n_f and n_s of that element in film and substrate:

R0 = n_f λ/(n_s λ_s). (9)

The example is TiO2 on titanium, seen through the Ti 2p lines of oxide and metal. Their kinetic energies outside the solid are 1028 eV for the film line and 1033 eV for the substrate line. A rough inner potential of 15 eV raises the film line to 1043 eV inside. The rough material inputs are λ = 20 Å, λ_s = 22 Å and an oxide density of 4.2 g/cm³, and (9) gives R0 = 0.5087. The ratio R = 2.50 at θ = 45° is a chosen input, not a measurement. Equation (7) then gives d = 25.1 Å.

## Second half: what moves the reading, and by how much

The symbols carried over are these. R is the film-to-substrate intensity ratio of the sample, and R0 is the same ratio for a very thick film and a bare substrate. The exit angle from the normal is θ, the attenuation length in the film is λ, and L = λ cosθ. With x = d/L, the first half found

I_f/I_f∞ = 1 − exp(−x), I_s/I_s∞ = exp(−x),
d = L ln(1 + R/R0).

The TiO2 example has λ = 20 Å, θ = 45°, L = 14.14 Å, R = 2.50, R0 = 0.5087, x = 1.7775 and d = 25.1 Å. The surviving substrate fraction is exp(−x) = 0.169.

Errors in the inputs come first. After them, the assumptions of the model are relaxed one at a time. For each, the question is what the formula would read on a film whose true thickness, or mean thickness, is the 25.1 Å of the example. A positive shift means that the reading is too large.

### Errors in the inputs

Let u = R/R0. A small fractional change of R at fixed L and R0 changes d by

∂d/∂ln R = u ∂[L ln(1 + u)]/∂u = L u/(1 + u).

Since 1 + u = exp(x), u/(1 + u) = 1 − exp(−x), and

∂d/∂ln R = L[1 − exp(−x)]. (12)

For a thin film this tends to Lx = d, so a 1% error in R is a 1% error in d. For a thick film it tends to L, and the relative error of d becomes smaller than that of R. In the example it is 14.14 × 0.831 = 11.75 Å.

Counting noise follows from (12). Let the two peaks contain N_f and N_s independent counts with Poisson statistics and no background. The variance of N is then N, and for large N the variance of ln N is approximately N/N² = 1/N. The variances of the two logarithms add, so the standard deviation of the thickness is

δd = L[1 − exp(−x)] √(1/N_f + 1/N_s). (13)

With N_f = 25000 and N_s = 10000, the root is 0.0118 and δd = 0.14 Å. For thick films at fixed counting time, N_s falls as exp(−x) while N_f saturates. The noise then grows as exp(x/2), which limits the thickness that can be measured.

R0 enters through R/R0, so its error has the opposite sign. Raising R0 by 10%, with λ and R fixed, changes d by −1.1 Å. Raising λ by 10% with R0 fixed changes d by +2.5 Å, because d is then proportional to λ.

When R0 is estimated from densities, R0 = n_f λ/(n_s λ_s), the two changes are linked. If λ rises by 10% while λ_s stays fixed, R0 also rises by 10%. The new thickness is 1.1 × (25.14 − 1.11) = 26.4 Å, a change of only +1.3 Å. If λ and λ_s rise together, R0 stays fixed and the full +2.5 Å returns.

For the angle, ∂d/∂θ = −d tanθ at fixed R, R0 and λ. One degree at 45° changes d by −0.44 Å, several times the counting error above.

### Unequal attenuation lengths

Now let substrate electrons have the attenuation length λ(1 + ε) in the film, while film electrons keep λ. The film signal is unchanged, and the substrate fraction becomes exp[−x/(1 + ε)]. The references are unaffected, since no substrate electron crosses a film in either of them. The measured ratio is

R/R0 = [1 − exp(−x)] exp[x/(1 + ε)]. (14)

The formula for equal lengths, applied to this ratio, gives a reading d′ = L ln(1 + R/R0). For small ε, 1/(1 + ε) ≈ 1 − ε, and for small εx, exp(−εx) ≈ 1 − εx. Therefore

R/R0 ≈ [1 − exp(−x)] exp(x)(1 − εx) = [exp(x) − 1](1 − εx).

Adding 1 and taking out the factor exp(x),

1 + R/R0 ≈ exp(x){1 − εx[1 − exp(−x)]}.

The logarithm of the bracket is, to first order, −εx[1 − exp(−x)]. Multiplying by L and using Lx = d,

d′ − d ≈ −ε d[1 − exp(−x)]. (15)

The sign has a direct meaning. If substrate electrons penetrate the film more easily, ε > 0, the substrate looks brighter and the film is read as too thin. At ε = 0 the shift vanishes. For a thin film it tends to −ε d²/L, which is small even relative to d.

A rough rule for electrons near 1 keV is that λ grows as the kinetic energy to the power 0.75. For the two Ti 2p lines this gives ε = (1033/1028)^0.75 − 1 = 0.0037 and a shift of −0.08 Å. The equal-length assumption is very good here.

Suppose instead that the substrate line lay at 1300 eV, with the film line, λ, R0 and d unchanged. Then ε = 0.19. The first-order result (15) gives −4.0 Å, while inserting (14) in the thickness formula without expansion gives −3.3 Å. At this ε the expansion gives the sign and the rough size only. In such a case (14) should be solved numerically for x. Both of its factors increase with x, so the solution is unique.

For very thick films, (14) tends to exp[x/(1 + ε)] and the reading tends to d/(1 + ε). In that limit the thickness is measured with the wrong one of two rulers: the dimming of the substrate is governed by λ(1 + ε), but the formula uses λ.

### Thickness that varies from place to place

Let the local thickness t vary over the analysed area. The patches are taken as wide compared with their height, with flat tops and no shadowing, so each obeys the uniform-film result. Angle brackets denote the average over area. Intensities add, so

I_f/I_f∞ = 1 − M, I_s/I_s∞ = M, M = ⟨exp(−t/L)⟩.

It follows that 1 + R/R0 = 1 + (1 − M)/M = 1/M, and the reading is

d′ = −L ln M. (16)

If t is the same everywhere, M = exp(−t/L) and d′ = t. Otherwise the reading cannot exceed the mean thickness t̄. To see this, use exp(−v) ≥ 1 − v with v = (t − t̄)/L. Multiplying by exp(−t̄/L),

exp(−t/L) ≥ exp(−t̄/L)[1 − (t − t̄)/L].

The average of t − t̄ is zero, so M ≥ exp(−t̄/L) and d′ ≤ t̄. Thin places let through more substrate signal than thick places remove.

For a Gaussian distribution with standard deviation σ, the average contains the exponent −(t − t̄)²/(2σ²) − t/L. Completing the square,

−(t − t̄)²/(2σ²) − t/L = −(t − t̄ + σ²/L)²/(2σ²) − t̄/L + σ²/(2L²).

The shifted Gaussian has the same area as the original, so M = exp[−t̄/L + σ²/(2L²)] and

d′ = t̄ − σ²/(2L). (17)

This requires negative thicknesses to have negligible weight in the average M, so the shifted centre t̄ − σ²/L must lie several σ above zero. For σ = 4 Å the shift is −16/(2 × 14.14) = −0.57 Å.

Islands are a stronger case. Put all the material on half the area with thickness 2d and leave the other half bare. The mean is still 25.1 Å, but

M = ½[1 + exp(−2x)] = ½(1 + 0.169²) = 0.514,

and the reading is −14.14 × ln 0.514 = 9.4 Å. The shift is −15.7 Å. If the islands grow ever thicker at half coverage, M tends to ½ and the reading saturates at L ln 2. That value is proportional to cosθ, so a reading that falls strongly as exit becomes more oblique can be a sign of bare areas. It is not proof of them, because elastic scattering, treated next, can also lower the reading of a uniform film towards grazing exit, though less strongly at moderate angles. In the model below the reading falls by about 5% between 0° and 60°, against 44% for these islands. Beyond about 80° it too falls nearly in proportion to cosθ, and the two causes can no longer be told apart in this way. Shadowing by steep islands would alter this simple angular dependence.

### Elastic scattering

So far every electron that kept its energy also kept its direction. Real electrons are deflected by atoms without appreciable energy loss. Some are turned away from the analyser and others are turned towards it. To size the effect, let λ now be the inelastic mean free path, the mean path between energy losses, still 20 Å. Represent deflection by isotropic scattering with a transport length λ_tr, for which 100 Å is taken as a rough value. Film and substrate are given the same scattering properties, and emission is isotropic.

The rates per unit path add:

1/λ_t = 1/λ + 1/λ_tr = 0.05 + 0.01 = 0.06 Å⁻¹.

The mean path between events of either kind is thus λ_t = 16.7 Å. An event is a deflection and not a loss with probability ω = λ_t/λ_tr = 0.167. Measure depth as τ = z/λ_t.

Let J(τ) be the mean signal sent into the exit direction by an electron emitted at τ, relative to unattenuated emission. The electron may leave directly, which contributes exp(−τ/cosθ). Otherwise it has a first event at some depth τ′. If its direction has cosine m to the depth axis, with 0 < m < 1, the probability density for moving a depth h before that event is exp(−h/m)/m. For isotropic emission m is uniform from −1 to 1, with density ½, so the density for a first event at distance h to one side is

½ ∫₀¹ exp(−h/m) dm/m = ½ E₁(h),

which defines the exponential integral E₁. After the event the electron survives with probability ω and starts afresh from τ′. Hence

J(τ) = exp(−τ/cosθ) + (ω/2) ∫₀^∞ E₁(|τ − τ′|) J(τ′) dτ′. (18)

The integral starts at zero because an electron that has left the solid does not return. The normalising integrals over all depths are the same for both references and cancel, so with D = d/λ_t,

R/R0 = ∫₀^D J dτ / ∫_D^∞ J dτ.

For ω → 0, λ_t → λ, J becomes a pure exponential and the straight-line result returns.

Equation (18) was solved by dividing the depth into 1000 cells, 75 of them in the film, integrating E₁ over each cell and solving the resulting linear equations. For a true thickness of 25.1 Å, the formula with λ = 20 Å reads 3.2 Å too much, about 13% of d. It would read correctly with an effective attenuation length of 17.7 Å. If every deflected electron were lost, the length would be λ_t = 16.7 Å. Electrons deflected into the exit direction raise it above that value.

The λ in the thickness formula should therefore be an effective attenuation length for the angle and thickness range in use. With 17.7 Å, and with R and R0 held fixed, the example becomes 17.7 × 0.7071 × 1.7775 ≈ 22 Å. This assumes that the effective length changes little between 25 and 22 Å, which was not calculated.

### Three smaller effects

An analyser collects a cone of directions. For a half-angle of 10° around 45°, the film and substrate signals were summed numerically over the cone, each direction having its own L, and the references were averaged over the same cone. With the emitting area fixed, as by a small X-ray spot, each direction carries the weight cosθ and the reading shifts by +0.02 Å. This small value is a cancellation that occurs near 45°: the same weighting gives +0.19 Å for a cone around 0° and −0.52 Å around 60°. If instead the analyser sets the area seen, the cosθ weight drops out and the shift at 45° is +0.21 Å.

At the surface the electron loses the inner potential, roughly 15 eV, from its motion along the normal. Its momentum parallel to the surface is conserved, so sinθ_in = sinθ √(1028/1043), where θ_in is the angle inside. The path inside is slightly steeper than the one outside, and cosθ_in = 0.712 in place of 0.707. A formula that uses the outside angle reads d cosθ/cosθ_in, a shift of −0.18 Å.

The X-rays also weaken with depth. Take a rough attenuation length of 10000 Å in the oxide and incidence at 55° from the normal. The depth scale is L_x = 10000 × cos 55° = 5736 Å. Emission at depth z in the film gains a factor exp(−z/L_x), and the substrate below gains exp(−d/L_x). In (6), 1/L is therefore replaced by 1/L + 1/L_x, and the reading is

d′ = L d(1/L + 1/L_x) = d(1 + L/L_x).

The shift is +0.06 Å.

### Beside a real oxide film

The example describes an ideal film, and a real oxide can differ from it in several ways. The density used is near that of crystalline TiO2, and a thin amorphous film may be less dense. A density lower by 10%, with both attenuation lengths fixed, lowers R0 by 10% and raises d by about 1.2 Å according to (12). Real films can also break the assumption of a sharp interface: suboxides may lie between TiO2 and the metal, and their lines overlap with both. As an illustration, let 5% of the 25000 film counts be assigned to the metal. The counts become 23750 and 11250, ln R falls by 0.17, and the reading falls by about 2 Å. Photoemission anisotropy and, in crystals, electron diffraction also change the intensities and were not sized. The estimated R0 may also be wrong by more than 10%, and a value larger by 30% would lower d by 3.0 Å. For this example, then, the choice of λ, the value of R0 and the uniformity of the film matter far more than the small difference in energy between the two lines.
